\section*{Momentum matrix elements of the empty diamond lattice}

A full-zone $\mathbf k\cdot\mathbf p$ model needs momentum matrix elements between the states at $\Gamma$. In the limit of a vanishing crystal potential, two of them, $P$ and $Q$, follow from the lattice constant alone. The derivation sorts eight plane waves by symmetry and then differentiates them.

\subsection*{Premises and conventions}

\begin{itemize}
\item The crystal has the diamond structure with cubic lattice constant $a$. One atom sits at the origin, and one of its neighbours at $\tfrac a4(1,1,1)$. The axes $x,y,z$ lie along the cube edges.
\item Spin is left out. The potential keeps the diamond symmetry while its strength goes to zero, so the Hamiltonian tends to $p^2/2m_0$, with $m_0$ the free-electron mass.
\item States are normalised to one over the cube of volume $a^3$, and matrix elements are integrals over the same cube.
\item $P$ and $Q$ denote momenta. The corresponding energies are
\begin{equation}
E_P=\frac{2P^2}{m_0},\qquad E_Q=\frac{2Q^2}{m_0}.
\label{eq:def}
\end{equation}
\end{itemize}

\subsection*{Step 1: the eight waves of the (111) shell}

At $\Gamma$ the free-electron states are plane waves $e^{i\mathbf G\cdot\mathbf r}$, with $\mathbf G$ a reciprocal lattice vector. For the face-centred cubic lattice, $\mathbf G=\kappa(h,k,l)$ with
\begin{equation}
\kappa=\frac{2\pi}{a}
\end{equation}
and integers $h,k,l$ that are all even or all odd. The (111) shell consists of the eight vectors $\kappa(\pm1,\pm1,\pm1)$. Its waves share the energy
\begin{equation}
E_{111}=\frac{3\hbar^2\kappa^2}{2m_0}.
\label{eq:shell}
\end{equation}

The operator $p_x=-i\hbar\,\partial/\partial x$ multiplies each wave by $+\hbar\kappa$ or $-\hbar\kappa$. It therefore maps the shell into itself, and its matrix elements between this shell and any other shell vanish.

\subsection*{Step 2: real combinations}

Write $c_x=\cos\kappa x$ and $s_x=\sin\kappa x$, and likewise for $y$ and $z$. By Euler's formula, each product of three such factors, one per axis, is a sum of waves of the (111) shell. There are eight products. Over the cube,
\begin{equation}
\int_0^a c_x^2\,dx=\int_0^a s_x^2\,dx=\frac a2,\qquad \int_0^a c_xs_x\,dx=0,
\end{equation}
so the products are mutually orthogonal and each has squared norm $a^3/8$. Eight orthogonal functions in an eight-dimensional space form a basis.

Now combine the products in pairs, with the common factor $A=2/a^{3/2}$:
\begin{equation}
\begin{aligned}
S_\pm&=A\,(c_xc_yc_z\pm s_xs_ys_z),\\
X_\pm&=A\,(s_xc_yc_z\pm c_xs_ys_z),\\
Y_\pm&=A\,(c_xs_yc_z\pm s_xc_ys_z),\\
Z_\pm&=A\,(c_xc_ys_z\pm s_xs_yc_z).
\end{aligned}
\label{eq:basis}
\end{equation}
Each function has squared norm $A^2(a^3/8+a^3/8)=1$. The two members of a pair are orthogonal because their two contributions cancel, and different pairs contain different products. The set is orthonormal.

\subsection*{Step 3: symmetry labels}

The diamond structure is unchanged by inversion about the bond centre $\tfrac a8(1,1,1)$. This operation replaces $x$ by $a/4-x$, hence $\kappa x$ by $\pi/2-\kappa x$, and does the same for $y$ and $z$. Sines and cosines are exchanged, so functions with subscript $+$ are even and those with subscript $-$ are odd.

The tetrahedral operations about the atom at the origin are the permutations of the axes combined with an even number of sign changes. Under them $S_\pm$ is invariant, while $X_\pm,Y_\pm,Z_\pm$ transform like $x,y,z$. For example, reversing $x$ and $y$ changes the sign of both products in $X_\pm$, as it does for $x$.

Together with the parity, this fixes the labels in the notation of Bouckaert, Smoluchowski and Wigner:
\begin{equation}
\begin{array}{ll}
S_+:\ \Gamma_1, & S_-:\ \Gamma_{2'},\\
X_+,Y_+,Z_+:\ \Gamma_{25'},\qquad & X_-,Y_-,Z_-:\ \Gamma_{15}.
\end{array}
\end{equation}

Each label occurs once in the shell. By Schur's lemma, a potential with the diamond symmetry, restricted to the shell, is then diagonal in the basis \eqref{eq:basis}. The states at $\Gamma$ carry these labels at any strength of the potential, so symmetry selects these functions as the limiting states when the potential goes to zero. This is what gives $P$ and $Q$ a definite empty-lattice value although the eight waves are degenerate.

\subsection*{Step 4: apply the momentum operator}

The derivatives are $\partial s_x/\partial x=\kappa c_x$ and $\partial c_x/\partial x=-\kappa s_x$. For $X_+$ they give
\begin{equation}
\frac{\partial X_+}{\partial x}=\kappa A\,(c_xc_yc_z-s_xs_ys_z)=\kappa S_- .
\end{equation}
For $Y_+$ they give
\begin{equation}
\frac{\partial Y_+}{\partial x}=\kappa A\,(-s_xs_yc_z+c_xc_ys_z)=\kappa Z_- .
\end{equation}
The other two even functions follow in the same way. Multiplication by $-i\hbar$ yields
\begin{equation}
\begin{aligned}
p_xX_+&=-i\hbar\kappa\,S_-,& p_xY_+&=-i\hbar\kappa\,Z_-,\\
p_xZ_+&=-i\hbar\kappa\,Y_-,& p_xS_+&=+i\hbar\kappa\,X_- .
\end{aligned}
\label{eq:action}
\end{equation}

Each even state is thus sent to a single odd state. Since the basis is orthonormal, its elements with all other states of the shell vanish. The relations for $p_y$ and $p_z$ follow by cyclic permutation of the axes.

\subsection*{Step 5: read off $P$ and $Q$}

Let $P$ describe the coupling of $\Gamma_{25'}$ to $\Gamma_{2'}$, and $Q$ the coupling of $\Gamma_{25'}$ to $\Gamma_{15}$. A factor $i$ in the definitions makes both real:
\begin{equation}
P=i\langle S_-|p_x|X_+\rangle,\qquad Q=i\langle Z_-|p_x|Y_+\rangle .
\end{equation}
Inserting \eqref{eq:action} gives
\begin{equation}
P=Q=\hbar\kappa=\frac{2\pi\hbar}{a}.
\label{eq:PQ}
\end{equation}
A different choice of phase for the basis states changes the phase of an element but not its modulus. With \eqref{eq:def}, the energies are
\begin{equation}
E_P=E_Q=\frac{2\hbar^2}{m_0}\left(\frac{2\pi}{a}\right)^2=\frac43\,E_{111}.
\label{eq:EP}
\end{equation}
The last form follows from \eqref{eq:shell}. Both energies scale as $1/a^2$, so within this model a small relative change $\delta a/a$ of the lattice constant changes them by the relative amount $-2\,\delta a/a$.

Some parameter sets list the coefficient of the wave vector in the Hamiltonian instead of the momentum. That coefficient is
\begin{equation}
\tilde P=\frac{\hbar P}{m_0}=\frac{\hbar^2\kappa}{m_0},\qquad E_P=\frac{2m_0\tilde P^2}{\hbar^2},
\label{eq:Ptilde}
\end{equation}
and it has the unit energy times length.

\subsection*{Step 6: check against the free-electron bands}

For a wave vector $k$ along $x$, the Hamiltonian acting on the cell-periodic functions is
\begin{equation}
H(k)=\frac{p^2}{2m_0}+\frac{\hbar k}{m_0}\,p_x+\frac{\hbar^2k^2}{2m_0}.
\end{equation}
By \eqref{eq:action} it splits the shell into four separate pairs. In the pair $(X_+,S_-)$ it reads
\begin{equation}
H=\begin{pmatrix}D&i\tilde Pk\\-i\tilde Pk&D\end{pmatrix},\qquad D=E_{111}+\frac{\hbar^2k^2}{2m_0},
\end{equation}
with eigenvalues $D\pm\tilde Pk$. The pair $(Y_+,Z_-)$ has the same form with $Q$ in place of $P$.

The plane waves give the band energies directly:
\begin{equation}
\frac{\hbar^2}{2m_0}\left[(k\pm\kappa)^2+2\kappa^2\right]=D\pm\frac{\hbar^2\kappa}{m_0}\,k .
\end{equation}
The two results agree for $\tilde P=\hbar^2\kappa/m_0$, which is \eqref{eq:Ptilde}. A wrong factor in $P$ or $Q$ would give the bands a wrong slope at $\Gamma$.

\subsection*{Numerical illustration: diamond}

Take the lattice constant of diamond as $a=3.57$~\AA. The steps are:
\begin{enumerate}
\item The wave number is $\kappa=2\pi/a=1.76$~\AA$^{-1}$.
\item The Hamiltonian coefficient is $\tilde P=\hbar^2\kappa/m_0=13.4$~eV\,\AA, and the coefficient for $Q$ has the same value.
\item The shell energy is $E_{111}=35.4$~eV.
\item Equation \eqref{eq:EP} gives $E_P=E_Q=47.2$~eV.
\end{enumerate}
These are values of the empty-lattice model at the lattice constant of diamond.